# Random dopants in silicon: how many have a dopant neighbour?: test program

```python
# Result under test: for independent random occupation of the diamond lattice,
# the fraction of dopants with at least one dopant nearest neighbour is
#   F = 1 - (1 - x)**4,   while the linear approximation is 4 x.
# x: fraction of sites holding a dopant; n: dopant density (cm^-3);
# a: cubic lattice parameter; M, N: numbers of sites and dopants in a supercell;
# w: energy of a nearest-neighbour dopant pair (eV, negative = attraction);
# p: chance that a given neighbour of a dopant is itself a dopant.
from itertools import product
from math import comb
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq
from scipy.spatial import cKDTree

rng = np.random.default_rng(12345)


def fraction_random(x):
    return 1 - (1 - x)**4


def fraction_fixed_number(M, N):
    silicon_only = 1.0
    for j in range(4):
        silicon_only *= (M - N - j) / (M - 1 - j)
    return 1 - silicon_only


def diamond_neighbours(cells):
    """Periodic diamond crystal; coordinates in units of a/4."""
    fcc = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
    basis = np.vstack([fcc, fcc + 1])
    corners = 4 * np.array(list(product(range(cells), repeat=3)))
    sites = (corners[:, None, :] + basis[None, :, :]).reshape(-1, 3)
    tree = cKDTree(sites, boxsize=4 * cells)
    distance, index = tree.query(sites, k=6)
    assert np.allclose(distance[:, 0], 0)
    assert np.allclose(distance[:, 1:5], np.sqrt(3))   # four neighbours
    assert np.allclose(distance[:, 5], np.sqrt(8))     # next shell is farther
    return index[:, 1:5], sites[:, 0] % 2 == 0


# Input data and main result
a = const.physical_constants['lattice parameter of silicon'][0]
a_cm = a * 100
n = 1e21
site_density = 8 / a_cm**3
x = n / site_density
F = fraction_random(x)
linear = 4 * x
P = [comb(4, k) * x**k * (1 - x)**(4 - k) for k in range(5)]

# Exact enumeration of all occupations of the eight-site periodic cell
small_nbr, _ = diamond_neighbours(1)
configs = np.array(list(product([0, 1], repeat=8)))
number = configs.sum(axis=1)
paired = (configs * (configs[:, small_nbr].sum(axis=2) > 0)).sum(axis=1)
for trial_x in (x, 0.2, 0.6):
    weight = trial_x**number * (1 - trial_x)**(8 - number)
    enumerated = (weight * paired).sum() / (weight * number).sum()
    assert abs(enumerated - fraction_random(trial_x)) < 1e-12
for fixed in (2, 3, 4):
    chosen = number == fixed
    enumerated = paired[chosen].sum() / number[chosen].sum()
    assert abs(enumerated - fraction_fixed_number(8, fixed)) < 1e-12

# Symbolic check of the excess and of the relative overestimate
s = sp.symbols('s', positive=True)
excess = sum((k - 1) * sp.binomial(4, k) * s**k * (1 - s)**(4 - k)
             for k in range(2, 5))
assert sp.expand(excess - (4*s - 1 + (1 - s)**4)) == 0
assert sp.expand(excess - (6*s**2 - 4*s**3 + s**4)) == 0
ratio = sp.cancel(4*s / sp.expand(1 - (1 - s)**4))
taylor = [ratio.diff(s, k).subs(s, 0) / sp.factorial(k) for k in range(3)]
assert taylor == [1, sp.Rational(3, 2), sp.Rational(5, 4)]

# Random placement of a fixed number of dopants in a large crystal
cells = 20
nbr, even = diamond_neighbours(cells)
M = len(nbr)
N = round(x * M)
samples = 4000
histogram = np.zeros(5)
sample_fraction = np.empty(samples)
for i in range(samples):
    dopants = rng.choice(M, N, replace=False)
    occupied = np.zeros(M, dtype=np.int8)
    occupied[dopants] = 1
    counts = np.bincount(occupied[nbr[dopants]].sum(axis=1), minlength=5)
    histogram += counts
    sample_fraction[i] = 1 - counts[0] / N
F_mc = sample_fraction.mean()
F_err = sample_fraction.std(ddof=1) / np.sqrt(samples)
histogram /= histogram.sum()
mean_mc = (np.arange(5) * histogram).sum()
assert abs(F_mc - F) < 5 * F_err
assert abs(F_mc - linear) > 5 * F_err      # the test can tell F from 4x
assert abs(mean_mc - linear) < 0.001       # statistical error about 0.0002
assert abs(histogram[2] / P[2] - 1) < 0.08  # rare event, about 1 percent noise

# Neglected interaction: pair approximation at the growth temperature
T = 900.0
kT = const.k * T / const.e
w_trial = 0.05


def neighbour_probability(x, w):
    def balance(p):
        return p*(1 - 2*x + x*p) - x*(1 - p)**2 * np.exp(-w / kT)
    return brentq(balance, 0, 0.95, xtol=1e-14)


def fraction_interacting(x, w):
    return fraction_random(neighbour_probability(x, w))


def simulate_interaction(w, sweeps=1500, warmup=100):
    """Heat-bath lattice gas on the diamond crystal; returns x and F."""
    p = neighbour_probability(x, w)
    q = x * (1 - p) / (1 - x)
    fugacity = x * (1 - p)**4 / ((1 - x) * (1 - q)**4)
    odds = fugacity * np.exp(-w * np.arange(5) / kT)
    chance = odds / (1 + odds)
    halves = [np.flatnonzero(even), np.flatnonzero(~even)]
    tables = [nbr[h] for h in halves]
    occ = (rng.random(M) < x).astype(np.int8)
    total = with_neighbour = 0
    for sweep in range(sweeps + warmup):
        for half, table in zip(halves, tables):
            around = occ[table].sum(axis=1)
            occ[half] = rng.random(len(half)) < chance[around]
        if sweep >= warmup:
            where = np.flatnonzero(occ)
            total += len(where)
            with_neighbour += int((occ[nbr[where]].sum(axis=1) > 0).sum())
    return total / (sweeps * M), with_neighbour / total


interaction = {}
for w in (-w_trial, w_trial):
    x_sim, F_sim = simulate_interaction(w)
    assert abs(x_sim / x - 1) < 0.02
    # statistical error is below about 0.0005
    assert abs(F_sim - fraction_interacting(x_sim, w)) < 0.002
    interaction[w] = (fraction_interacting(x, w), F_sim)
assert abs(fraction_interacting(x, 0.0) - F) < 1e-10
w_hide = brentq(lambda w: fraction_interacting(x, w) - linear, -0.05, 0.0)


# Neglected strain: a changes to a (1 + beta x) at fixed dopant density
def strained_x(beta):
    return brentq(lambda y: y - n * a_cm**3 * (1 + beta*y)**3 / 8, 0, 0.1)


x_ten = brentq(lambda y: 4*y / fraction_random(y) - 1.1, 0.001, 0.25)

print(f"silicon lattice parameter a = {a*1e9:.5f} nm")
print(f"nearest-neighbour distance = {np.sqrt(3)*a*1e9/4:.4f} nm")
print(f"site density = {site_density:.4e} cm^-3")
print(f"dopant density n = {n:.1e} cm^-3")
print(f"site fraction x = {x:.6f}")
print(f"(1-x)^4, no dopant neighbour = {(1-x)**4:.6f}")
print(f"F, at least one dopant neighbour = {F:.6f} = {100*F:.2f} percent")
print(f"linear value 4x = {linear:.6f} = {100*linear:.2f} percent")
print(f"difference 4x - F = {linear-F:.6f}")
print(f"leading term 6x^2 = {6*x*x:.6f}")
print(f"relative overestimate 4x/F - 1 = {100*(linear/F-1):.3f} percent")
print(f"leading term 3x/2 = {150*x:.3f} percent")
print(f"density of dopants with a dopant neighbour = {n*F:.3e} cm^-3")
for k in range(5):
    print(f"P({k} dopant neighbours) = {P[k]:.3e}")
for density in (1e19, 1e20, 1e21, 5e21):
    y = density / site_density
    f = fraction_random(y)
    print(f"n = {density:.0e} cm^-3: F = {f:.6f}, 4x = {4*y:.6f}, "
          f"excess = {100*(4*y/f-1):.3f} percent")
print(f"10 percent overestimate at x = {x_ten:.4f}, "
      f"n = {x_ten*site_density:.3e} cm^-3")
print(f"simulation: sites = {M}, dopants = {N}, placements = {samples}")
print(f"simulated F = {F_mc:.5f} +- {F_err:.5f} (standard error)")
print(f"simulated mean number of dopant neighbours = {mean_mc:.5f}")
for size in (10, 20):
    sites = 8 * size**3
    shift = fraction_fixed_number(sites, x * sites) - F
    print(f"finite-cell shift of F, {sites} sites = {shift:.2e}")
print(f"trial growth temperature = {T:.0f} K, kT = {kT:.5f} eV")
for w, (f_pair, f_sim) in interaction.items():
    print(f"pair energy {w:+.2f} eV: F = {f_pair:.4f}, simulated {f_sim:.4f}")
print(f"pair energy that raises F to 4x = {1000*w_hide:.2f} meV")
for beta in (-0.1, 0.1):
    y = strained_x(beta)
    print(f"lattice change {beta:+.1f} per unit x: F = {fraction_random(y):.6f}"
          f", shift = {100*(fraction_random(y)/F-1):+.2f} percent")
print(f"F if 10 percent of dopants are off-site = {fraction_random(0.9*x):.5f}")
print("every check passed")
```

It prints:

```
silicon lattice parameter a = 0.54310 nm
nearest-neighbour distance = 0.2352 nm
site density = 4.9940e+22 cm^-3
dopant density n = 1.0e+21 cm^-3
site fraction x = 0.020024
(1-x)^4, no dopant neighbour = 0.922277
F, at least one dopant neighbour = 0.077723 = 7.77 percent
linear value 4x = 0.080097 = 8.01 percent
difference 4x - F = 0.002374
leading term 6x^2 = 0.002406
relative overestimate 4x/F - 1 = 3.054 percent
leading term 3x/2 = 3.004 percent
density of dopants with a dopant neighbour = 7.772e+19 cm^-3
P(0 dopant neighbours) = 9.223e-01
P(1 dopant neighbours) = 7.538e-02
P(2 dopant neighbours) = 2.310e-03
P(3 dopant neighbours) = 3.147e-05
P(4 dopant neighbours) = 1.608e-07
n = 1e+19 cm^-3: F = 0.000801, 4x = 0.000801, excess = 0.030 percent
n = 1e+20 cm^-3: F = 0.007986, 4x = 0.008010, excess = 0.301 percent
n = 1e+21 cm^-3: F = 0.077723, 4x = 0.080097, excess = 3.054 percent
n = 5e+21 cm^-3: F = 0.344252, 4x = 0.400483, excess = 16.334 percent
10 percent overestimate at x = 0.0632, n = 3.158e+21 cm^-3
simulation: sites = 64000, dopants = 1282, placements = 4000
simulated F = 0.07735 +- 0.00016 (standard error)
simulated mean number of dopant neighbours = 0.07969
finite-cell shift of F, 8000 sites = -4.47e-04
finite-cell shift of F, 64000 sites = -5.59e-05
trial growth temperature = 900 K, kT = 0.07756 eV
pair energy -0.05 eV: F = 0.1394, simulated 0.1389
pair energy +0.05 eV: F = 0.0422, simulated 0.0421
pair energy that raises F to 4x = -2.51 meV
lattice change -0.1 per unit x: F = 0.077273, shift = -0.58 percent
lattice change +0.1 per unit x: F = 0.078179, shift = +0.59 percent
F if 10 percent of dopants are off-site = 0.07016
every check passed
```
